# The bond-orbital shear constant C11 - C12 from hybrid misalignment: a program that tests the result

```python
"""Shear constant of tetrahedral crystals in the bond-orbital model.

Result under test (Hartree atomic units):
    C11 - C12 = (3 sqrt(3)/4) * V2 * alpha_c**3 / d**3,   V2 = eta / d**2
d       : bond length
V2      : coupling of the two sp3 hybrids that form a bond
V3      : half the difference of cation and anion hybrid energies
alpha_c : covalency V2/sqrt(V2^2+V3^2);  alpha_p : polarity V3/sqrt(V2^2+V3^2)
strain  : e_xx = e, e_yy = -e; energy density = (C11-C12) e^2
The formula is compared with Brillouin-zone sums of diagonalized Hamiltonians.
Atomic levels come from a radial local-density calculation in Gaussians.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid
from scipy.constants import physical_constants
from pyscf import gto, dft

BOHR = physical_constants["Bohr radius"][0]
HARTREE = physical_constants["Hartree energy"][0]
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
GPA = HARTREE / BOHR**3 / 1e9

# ---------- spherical, spin-unpolarized local-density atom ----------
x_grid = np.linspace(np.log(1e-6), np.log(60.0), 1800)
r = np.exp(x_grid)
weight = r * (x_grid[1] - x_grid[0])
exponents = 0.01 * 2.2 ** np.arange(24)


def radial_basis(l):
    u = r ** (l + 1) * np.exp(-exponents[:, None] * r**2)
    u /= np.sqrt((u**2 * weight).sum(axis=1))[:, None]
    du = ((l + 1) / r - 2 * exponents[:, None] * r) * u
    overlap = (u * weight) @ u.T
    kinetic = 0.5 * ((du * weight) @ du.T
                     + l * (l + 1) * (u * weight / r**2) @ u.T)
    return u, overlap, kinetic


BASIS = [radial_basis(l) for l in range(3)]


def atom_levels(Z, n_4s, n_4p):
    """Return the 4s and 4p Kohn-Sham levels of a neutral atom."""
    occupations = [[2, 2, 2, n_4s], [6, 6, n_4p], [10]]
    screening = (Z - 1) * (1 - np.exp(-r / 0.5)) / r
    previous = np.zeros(2)
    for _ in range(400):
        radial_density = np.zeros_like(r)
        levels = []
        for (u, overlap, kinetic), occ in zip(BASIS, occupations):
            potential = (u * weight * (screening - Z / r)) @ u.T
            energy, coefficients = eigh(kinetic + potential, overlap)
            orbitals = coefficients[:, :len(occ)].T @ u
            radial_density += np.array(occ) @ orbitals**2
            levels.append(energy)
        valence = np.array([levels[0][3], levels[1][2]])
        if np.max(abs(valence - previous)) < 1e-8:
            return valence
        previous = valence
        inner = cumulative_trapezoid(radial_density * r, x_grid, initial=0)
        outer = cumulative_trapezoid(radial_density, x_grid, initial=0)
        hartree = inner / r + outer[-1] - outer
        density = radial_density / (4 * np.pi * r**2)
        v_xc = dft.libxc.eval_xc("lda,vwn", density, spin=0, deriv=1)[1][0]
        screening = 0.7 * screening + 0.3 * (hartree + np.ravel(v_xc))
    raise AssertionError("atomic calculation did not converge")


atoms = {"Zn": (30, 2, 0), "Ga": (31, 2, 1), "Ge": (32, 2, 2),
         "As": (33, 2, 3), "Se": (34, 2, 4)}
levels = {name: atom_levels(*data) for name, data in atoms.items()}
hybrid = {name: (e[0] + 3 * e[1]) / 4 for name, e in levels.items()}

# The zinc 4s level is checked with a separate molecular program.
zinc = dft.RKS(gto.M(atom="Zn 0 0 0", basis="def2-tzvp", verbose=0))
zinc.xc = "lda,vwn"
zinc.chkfile = None
zinc.kernel()
zinc_4s_check = zinc.mo_energy[14]
assert zinc.converged and abs(zinc_4s_check - levels["Zn"][0]) < 3e-3

# ---------- tight-binding crystal ----------
SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
UNIVERSAL = np.array([-1.32, 1.42, 2.22, -0.63])  # ss, sp, pp sigma, pp pi
eta = (-UNIVERSAL[0] + 2 * np.sqrt(3) * UNIVERSAL[1] + 3 * UNIVERSAL[2]) / 4
HYBRID_ONLY = eta * np.array([-1 / 4, np.sqrt(3) / 4, 3 / 4, 0])


def bond_vectors(d, e=0.0, keep_length=False):
    vectors = d / np.sqrt(3) * SIGNS * np.array([1 + e, 1 - e, 1])
    if keep_length:
        vectors *= d / np.linalg.norm(vectors, axis=1)[:, None]
    return vectors


def hamiltonian(vectors, couplings, cation, anion, mesh=6, shift=0.0):
    blocks = []
    for vector in vectors:
        length = np.linalg.norm(vector)
        n = vector / length
        ss, sp, pps, ppp = couplings / length**2
        block = np.zeros((4, 4))
        block[0, 0] = ss
        block[0, 1:] = sp * n
        block[1:, 0] = -sp * n
        block[1:, 1:] = (pps - ppp) * np.outer(n, n) + ppp * np.eye(3)
        blocks.append(block)
    angle = 2 * np.pi * (np.arange(mesh) + shift) / mesh
    angles = np.array(np.meshgrid(angle, angle, angle)).reshape(3, -1).T
    phases = np.exp(1j * np.column_stack([np.zeros(len(angles)), angles]))
    W = np.einsum("kb,bij->kij", phases, np.array(blocks))
    H = np.zeros((len(W), 8, 8), complex)
    H[:, :4, 4:] = W
    H[:, 4:, :4] = W.conj().transpose(0, 2, 1)
    H[:, range(8), range(8)] = np.concatenate([cation, anion])
    return H


def band_energy(*args, **kwargs):
    values = np.linalg.eigvalsh(hamiltonian(*args, **kwargs))
    return 2 * values[:, :4].sum(axis=1).mean()


def cell_volume(d):
    cubic_edge = 4 * d / np.sqrt(3)
    return cubic_edge**3 / 4


def curvature(energy, e=0.005):
    return (energy(e) + energy(-e) - 2 * energy(0.0)) / (2 * e**2)


def shear_bands(d, couplings, cation, anion, **mesh):
    return curvature(lambda e: band_energy(
        bond_vectors(d, e, True), couplings, cation, anion, **mesh)
    ) / cell_volume(d)


def covalency(d, V3):
    V2 = eta / d**2
    return V2 / np.hypot(V2, V3)


def shear_formula(d, V3):
    return 3 * np.sqrt(3) / 4 * eta * covalency(d, V3)**3 / d**5


def onsite(V3):
    return np.full(4, V3), np.full(4, -V3)


d_angstrom = 2.45
d = d_angstrom * 1e-10 / BOHR
V2 = eta / d**2

# Geometry of the strained bonds.
e_test = 0.005
old, new = bond_vectors(d), bond_vectors(d, e_test)
new_lengths = np.linalg.norm(new, axis=1)
cosines = (old * new).sum(axis=1) / (d * new_lengths)
theta = np.arccos(cosines)
assert np.allclose(theta**2, 2 * e_test**2 / 3, rtol=2e-3)
assert np.allclose(new_lengths / d - 1, e_test**2 / 3, rtol=1e-3)

# Separate and total contributions for each crystal.
series = {"Ge": ("Ge", "Ge"), "GaAs": ("Ga", "As"), "ZnSe": ("Zn", "Se")}
rough_measured = {"Ge": 80.0, "GaAs": 65.0, "ZnSe": 35.0}  # rough inputs, GPa
results = {}
for name, (c, a) in series.items():
    V3 = (hybrid[c] - hybrid[a]) / 2
    ac = covalency(d, V3)
    ap = V3 / np.hypot(V2, V3)
    H0 = hamiltonian(bond_vectors(d), HYBRID_ONLY, *onsite(V3))
    H1 = hamiltonian(bond_vectors(d, e_test, True), HYBRID_ONLY,
                     *onsite(V3)) - H0
    values, states = np.linalg.eigh(H0)
    assert np.allclose(abs(values), np.hypot(V2, V3), atol=1e-11)
    in_states = states.conj().transpose(0, 2, 1) @ H1 @ states
    diagonal = np.einsum("kii->ki", in_states).real
    partner = 2 * diagonal[:, :4].sum(axis=1).mean() / e_test**2 / 4
    gaps = values[:, None, 4:] - values[:, :4, None]
    antibond = -2 * (abs(in_states[:, :4, 4:])**2 / gaps).sum(
        axis=(1, 2)).mean() / e_test**2 / 4
    assert abs(partner / (ac * V2) - 1) < 2e-3
    assert abs(antibond + ac * ap**2 * V2) < 2e-3 * V2
    bands = shear_bands(d, HYBRID_ONLY, *onsite(V3))
    formula = shear_formula(d, V3)
    assert abs(bands / formula - 1) < 2e-3

    # All universal couplings and the atomic s-p splitting restored.
    cation = levels[c][[0, 1, 1, 1]]
    anion = levels[a][[0, 1, 1, 1]]
    coarse = shear_bands(d, UNIVERSAL, cation, anion, mesh=12, shift=0.5)
    full = shear_bands(d, UNIVERSAL, cation, anion, mesh=18, shift=0.5)
    assert abs(coarse / full - 1) < 0.03

    # Dependence on bond length at fixed V3.
    step = 0.005
    slope = np.log(
        shear_bands(d * (1 + step), HYBRID_ONLY, *onsite(V3))
        / shear_bands(d * (1 - step), HYBRID_ONLY, *onsite(V3))
    ) / np.log((1 + step) / (1 - step))
    assert abs(slope - (-5 - 6 * ap**2)) < 0.01
    results[name] = dict(V3=V3, ac=ac, ap=ap, partner=partner,
                         antibond=antibond, bands=bands, formula=formula,
                         full=full, slope=slope)

# Complete strained energy with changing lengths and a pair repulsion B/r^m.
V3 = results["GaAs"]["V3"]
ac = results["GaAs"]["ac"]


def total_energy(vectors, m):
    B = 4 * ac * V2 * d**m / m
    lengths = np.linalg.norm(vectors, axis=1)
    return band_energy(vectors, HYBRID_ONLY, *onsite(V3)) + (B / lengths**m).sum()


total_shear = {}
for m in (4, 8):
    stretch = 1e-4
    pressure_test = (total_energy(bond_vectors(d * (1 + stretch)), m)
                     - total_energy(bond_vectors(d * (1 - stretch)), m)
                     ) / (2 * stretch * d)
    assert abs(pressure_test) < 1e-6
    total_shear[m] = curvature(
        lambda e: total_energy(bond_vectors(d, e), m)) / cell_volume(d)
    assert abs(total_shear[m] / results["GaAs"]["formula"] - 1) < 3e-3


def internal_force(vectors):
    shift = 1e-3
    return np.array([-(total_energy(vectors + shift * axis, 4)
                       - total_energy(vectors - shift * axis, 4)) / (2 * shift)
                     for axis in np.eye(3)])


strain_force = internal_force(bond_vectors(d, 0.01))
xy_strain = np.eye(3)
xy_strain[0, 1] = xy_strain[1, 0] = 0.01
xy_force = internal_force(bond_vectors(d) @ xy_strain)
assert np.max(abs(strain_force)) < 1e-9
assert abs(xy_force[2]) > 1e-5

ordered = [results[name]["formula"] for name in series]
assert ordered[0] > ordered[1] > ordered[2]

# ---------- numbers for the text ----------
print(f"bond length (rounded input) = {d_angstrom:.2f} angstrom = {d:.4f} bohr")
print("universal coefficients ss, sp, pp-sigma, pp-pi =", UNIVERSAL)
print("hybrid-only coefficients, same order =", np.round(HYBRID_ONLY, 3))
print(f"eta = {eta:.4f} (dimensionless), V2 = {V2:.5f} hartree")
print(f"cell volume = {cell_volume(d):.3f} bohr^3")
print(f"1 hartree/bohr^3 = {GPA:.1f} GPa; 1 hartree = {HARTREE_EV:.4f} eV")
print(f"strain {e_test:.3f}: bond rotation = {theta[0]:.6f} rad")
for name in atoms:
    print(f"{name}: 4s = {levels[name][0]:.4f}, 4p = {levels[name][1]:.4f},"
          f" hybrid = {hybrid[name]:.4f} hartree")
print(f"Zn 4s from molecular program = {zinc_4s_check:.4f} hartree")
for name, q in results.items():
    print(f"{name}: V3 = {q['V3']:.5f} hartree, alpha_c = {q['ac']:.4f},"
          f" alpha_p = {q['ap']:.4f}, alpha_c^3 = {q['ac']**3:.4f}")
    print(f"  per bond / e^2: partner loss = {q['partner']:.5f},"
          f" antibond gain = {q['antibond']:.5f} hartree")
    print(f"  C11-C12 formula = {q['formula']:.4e} hartree/bohr^3"
          f" = {q['formula'] * GPA:.2f} GPa")
    print(f"  C11-C12 hybrid-only bands = {q['bands'] * GPA:.2f} GPa")
    first_power = q["formula"] / q["ac"]**2
    print(f"  C11-C12 first-power estimate = {first_power * GPA:.2f} GPa")
    print(f"  C11-C12 fuller band model = {q['full'] * GPA:.1f} GPa")
    print(f"  rough measured size (input) = {rough_measured[name]:.0f} GPa")
    print(f"  log slope in d at fixed V3 = {q['slope']:.3f}")
for name in ("GaAs", "ZnSe"):
    q, g = results[name], results["Ge"]
    print(f"{name}/Ge: cube = {q['formula'] / g['formula']:.3f},"
          f" first power = {q['ac']:.3f},"
          f" fuller bands = {q['full'] / g['full']:.3f},"
          f" rough measured = {rough_measured[name] / rough_measured['Ge']:.1f}")
for m, value in total_shear.items():
    print(f"GaAs total energy, repulsion power {m}: {value * GPA:.2f} GPa")
print(f"largest internal force, xx-yy strain 0.01 ="
      f" {np.max(abs(strain_force)):.1e} hartree/bohr")
print(f"internal z force, e_xy = 0.01: {xy_force[2]:.2e} hartree/bohr")
print("tests ok")
```

Running it gives:

```
bond length (rounded input) = 2.45 angstrom = 4.6298 bohr
universal coefficients ss, sp, pp-sigma, pp-pi = [-1.32  1.42  2.22 -0.63]
hybrid-only coefficients, same order = [-0.806  1.396  2.419  0.   ]
eta = 3.2248 (dimensionless), V2 = 0.15044 hartree
cell volume = 305.586 bohr^3
1 hartree/bohr^3 = 29421.0 GPa; 1 hartree = 27.2114 eV
strain 0.005: bond rotation = 0.004082 rad
Zn: 4s = -0.2227, 4p = -0.0468, hybrid = -0.0908 hartree
Ga: 4s = -0.3281, 4p = -0.1016, hybrid = -0.1582 hartree
Ge: 4s = -0.4266, 4p = -0.1499, hybrid = -0.2190 hartree
As: 4s = -0.5237, 4p = -0.1975, hybrid = -0.2790 hartree
Se: 4s = -0.6213, 4p = -0.2458, hybrid = -0.3397 hartree
Zn 4s from molecular program = -0.2228 hartree
Ge: V3 = 0.00000 hartree, alpha_c = 1.0000, alpha_p = 0.0000, alpha_c^3 = 1.0000
  per bond / e^2: partner loss = 0.15044, antibond gain = -0.00000 hartree
  C11-C12 formula = 1.9692e-03 hartree/bohr^3 = 57.94 GPa
  C11-C12 hybrid-only bands = 57.94 GPa
  C11-C12 first-power estimate = 57.94 GPa
  C11-C12 fuller band model = 54.0 GPa
  rough measured size (input) = 80 GPa
  log slope in d at fixed V3 = -5.000
GaAs: V3 = 0.06041 hartree, alpha_c = 0.9280, alpha_p = 0.3726, alpha_c^3 = 0.7991
  per bond / e^2: partner loss = 0.13961, antibond gain = -0.01938 hartree
  C11-C12 formula = 1.5737e-03 hartree/bohr^3 = 46.30 GPa
  C11-C12 hybrid-only bands = 46.30 GPa
  C11-C12 first-power estimate = 53.76 GPa
  C11-C12 fuller band model = 46.7 GPa
  rough measured size (input) = 65 GPa
  log slope in d at fixed V3 = -5.833
ZnSe: V3 = 0.12444 hartree, alpha_c = 0.7705, alpha_p = 0.6374, alpha_c^3 = 0.4575
  per bond / e^2: partner loss = 0.11592, antibond gain = -0.04709 hartree
  C11-C12 formula = 9.0093e-04 hartree/bohr^3 = 26.51 GPa
  C11-C12 hybrid-only bands = 26.51 GPa
  C11-C12 first-power estimate = 44.64 GPa
  C11-C12 fuller band model = 30.0 GPa
  rough measured size (input) = 35 GPa
  log slope in d at fixed V3 = -7.438
GaAs/Ge: cube = 0.799, first power = 0.928, fuller bands = 0.865, rough measured = 0.8
ZnSe/Ge: cube = 0.458, first power = 0.771, fuller bands = 0.555, rough measured = 0.4
GaAs total energy, repulsion power 4: 46.30 GPa
GaAs total energy, repulsion power 8: 46.30 GPa
largest internal force, xx-yy strain 0.01 = 0.0e+00 hartree/bohr
internal z force, e_xy = 0.01: -2.40e-03 hartree/bohr
tests ok
```
